# Why Confinement Undoes Biaxial Tension but Not Uniaxial Compression in Silicon Channels: verification in Python

```python
"""Hole subbands of (001) silicon under stress and a vertical field.
Result under test: confinement raises the hole energy of orbital Z against
X and Y. It opposes biaxial tension (Z at the band edge) but not uniaxial
[110] compression (X+Y at the edge), so the splitting and the mobility gain
fade with field in the first case and persist in the second.
Symbols: A = hbar^2/(2 m0); L, M, N = valence band coefficients in units of A;
SO = spin-orbit splitting; b, d = deformation potentials; k1 along [110],
k2 along [-110]; field in eV/nm (0.1 eV/nm = 1 MV/cm). Hole energy is
positive into the valence band. Basis order: orbital, spin, envelope.
"""
import numpy as np
from scipy import constants as sc
from scipy.special import ai_zeros, airy
from scipy.interpolate import RectBivariateSpline
from scipy.optimize import brentq

A = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18          # eV nm^2
KT = sc.k * 300 / sc.e                               # eV
G1, G2, G3 = 4.285, 0.339, 1.446                     # Luttinger parameters
L, M, N = G1 + 4 * G2, G1 - 2 * G2, 6 * G3
SO, b, d = 0.044, -2.1, -4.9                         # eV, rough typical
C11, C12, C44 = 166.0, 64.0, 80.0                    # GPa, rough typical
ZC = np.diag([M, M, L])                              # kz^2 coefficients
I2 = np.eye(2)
NB = 18                                              # envelope functions

pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
so_unit = np.zeros((6, 6), complex)
for i in range(3):
    ang = np.zeros((3, 3), complex)
    j, k = (i + 1) % 3, (i + 2) % 3
    ang[j, k], ang[k, j] = -1j, 1j
    so_unit += np.kron(ang, pauli[i]) / 3


def strain_from_stress(kind, gpa):
    """Tensor strain from the stiffness matrix; returns exx, ezz, exy."""
    stiff = np.diag([C11 - C12] * 3 + [C44] * 3)
    stiff[:3, :3] += C12
    if kind == "biaxial":
        stress = [gpa, gpa, 0, 0, 0, 0]
    else:
        stress = [gpa / 2, gpa / 2, 0, 0, 0, gpa / 2]
    e = np.linalg.solve(stiff, stress)
    return e[0], e[2], e[5] / 2


def strain_matrix(e):
    """Electron energy of X, Y, Z under strain, common shift left out."""
    exx, ezz, exy = e
    v = np.diag([3 * b * exx, 3 * b * exx, 3 * b * ezz])
    v[0, 1] = v[1, 0] = np.sqrt(3) * d * exy
    return v


def local_part(k1, k2, strain, so):
    kx, ky = (k1 - k2) / np.sqrt(2), (k1 + k2) / np.sqrt(2)
    h = np.diag([L * kx**2 + M * ky**2, L * ky**2 + M * kx**2,
                 M * (kx**2 + ky**2)])
    h[0, 1] = h[1, 0] = N * kx * ky
    return np.kron(A * h - strain, I2) - so * so_unit


def make_well(strain, field, so=SO, nb=NB):
    """Hamiltonian H(k1, k2) in a sine basis, plus envelope data."""
    box = 9 * (A * M / field) ** (1 / 3)
    n = np.arange(1, nb + 1)
    m_, n_ = np.meshgrid(n, n, indexing="ij")
    odd = (m_ + n_) % 2 == 1
    diff = np.where(odd, m_**2 - n_**2, 1)
    kz = -1j * np.where(odd, 4 * m_ * n_ / (box * diff), 0)
    z = np.where(odd, -8 * box * m_ * n_ / (np.pi * diff)**2, 0)
    z = z + np.eye(nb) * box / 2
    kz2 = np.diag((n * np.pi / box)**2)
    fixed = (np.kron(np.eye(6), field * z)
             + np.kron(np.kron(ZC, I2), A * kz2))
    eye = np.eye(nb)

    def ham(k1, k2):
        kx, ky = (k1 - k2) / np.sqrt(2), (k1 + k2) / np.sqrt(2)
        lin = A * N * np.array([[0, 0, kx], [0, 0, ky], [kx, ky, 0]])
        return (fixed + np.kron(local_part(k1, k2, strain, so), eye)
                + np.kron(np.kron(lin, I2), kz))
    ground = [np.linalg.eigh(A * c * kz2 + field * z)[1][:, 0]
              for c in (M, M, L)]
    return ham, ground, box


def zone_centre(strain, field):
    """Splitting of the two lowest levels of the first subband family,
    Z content of the ground level and its integral of density squared."""
    ham, ground, box = make_well(strain, field)
    val, vec = np.linalg.eigh(ham(0, 0))
    c = vec.reshape(3, 2, NB, -1)
    first = sum((abs(np.einsum("n,snj->sj", ground[o], c[o]))**2).sum(0)
                for o in range(3))
    family = val[first > 0.5]
    zpart = (abs(c[2, :, :, 0])**2).sum()
    zz = np.linspace(0, box, 601)
    phi = np.sqrt(2 / box) * np.sin(
        np.outer(np.arange(1, NB + 1), zz) * np.pi / box)
    rho = (abs(c[..., 0].reshape(6, NB) @ phi)**2).sum(0)
    return family[2] - family[0], zpart, (rho**2).sum() * (zz[1] - zz[0])


AIRY = -ai_zeros(60)[0]


def airy_energy(coef, field, n=0):
    return AIRY[n] * (A * coef * field**2) ** (1 / 3)


def level_model(strain, field):
    conf = np.diag([airy_energy(c, field) for c in (M, M, L)])
    v = np.linalg.eigvalsh(np.kron(conf - strain, I2) - SO * so_unit)
    return v[2] - v[0]


def perturbed_inverse_mass(c_top, c_other, gap, direct, field):
    """Second-order in-plane inverse mass from Airy functions, no SO."""
    l1, l2 = [(A * c / field) ** (1 / 3) for c in (c_top, c_other)]
    z = np.linspace(0, 14 * l1, 7001)
    ai, dai = airy(z / l1 - AIRY[0])[:2]
    dtop = dai / l1 / (abs(airy(-AIRY[0])[1]) * np.sqrt(l1))
    total = 0.0
    for n in range(60):
        other = (airy(z / l2 - AIRY[n])[0]
                 / (abs(airy(-AIRY[n])[1]) * np.sqrt(l2)))
        element = np.trapezoid(other * dtop, z) if hasattr(
            np, "trapezoid") else np.trapz(other * dtop, z)
        total += element**2 / (airy_energy(c_other, field, n)
                               - airy_energy(c_top, field) + gap)
    return direct - A * N**2 * total


# ---- transport tools ----
KMAX, BIN, HW, OPT = 3.6, 0.004, 0.060, 3.0
kgrid = KMAX * np.linspace(0, 1, 14) ** 1.3
centres = (np.arange(100) + 0.5) * BIN


def spectrum(levels):
    """Density of states, velocity-squared density, edge occupation."""
    nf = 160
    mid = (np.arange(nf) + 0.5) * KMAX / nf
    w = (KMAX / nf)**2 / np.pi**2
    en, ve = [], []
    for e in levels:
        s = RectBivariateSpline(kgrid, kgrid, e)
        en.append(s(mid, mid))
        ve.append(s(mid, mid, dx=1))
    en, ve = np.array(en), np.array(ve)
    en = en - en.min()
    rng = (0, 100 * BIN)
    dos = np.histogram(en, 100, rng, weights=np.full(en.shape, w))[0] / BIN
    vel = np.histogram(en, 100, rng, weights=w * ve**2)[0] / BIN
    occ = np.exp(-en / KT).sum(0)
    outer = np.maximum.outer(mid, mid) > 0.9 * KMAX
    return dos, vel, occ[outer].sum() / occ.sum()


def mobility(dos, vel, p, opt):
    """Relative mobility; p in nm^-2; opt = optical/elastic strength."""
    def fermi(mu):
        return 1 / (1 + np.exp((centres - mu) / KT))
    mu = brentq(lambda x: (dos * fermi(x)).sum() * BIN - p, -1, 0.39)
    f = fermi(mu)
    s = round(HW / BIN)
    nq = 1 / np.expm1(HW / KT)
    up = np.concatenate([dos[s:], np.full(s, dos[-1])])
    down = np.concatenate([np.zeros(s), dos[:-s]])
    rate = dos + opt * (nq * up + (nq + 1) * down)
    ok = dos > 0
    return (vel[ok] / rate[ok] * (f * (1 - f))[ok]).sum() * BIN / KT / p


# ---- checks of the ingredients ----
zero = np.zeros((3, 3))
kk = 0.02
hh = (np.linalg.eigvalsh(local_part(kk, 0, zero, SO))[0]
      - np.linalg.eigvalsh(local_part(0, 0, zero, SO))[0]) / (A * kk**2)
assert abs(hh - (G1 - np.sqrt(G2**2 + 3 * G3**2))) < 0.02

m1, m2 = 0.2, 0.6
test = A * (kgrid[:, None]**2 / m1 + kgrid[None, :]**2 / m2)
td, tv, _ = spectrum([test])
expected = (2 * A / m1) / (np.sqrt(m1 * m2) / (4 * np.pi * A))
assert abs(mobility(td, tv, 0.02, 0.0) / expected - 1) < 0.03

e_bi = strain_from_stress("biaxial", 1.0)
e_un = strain_from_stress("uniaxial", -1.0)
cases = {"none": zero, "bi1": strain_matrix(e_bi),
         "bi2": strain_matrix(strain_from_stress("biaxial", 2.0)),
         "uni1": strain_matrix(e_un)}
fields = [0.15, 0.5, 1.0]                            # MV/cm

print(f"masses along z: X,Y {1/M:.3f}, Z {1/L:.3f} m0")
print(f"L, M, N = {L:.3f}, {M:.3f}, {N:.3f}")
print(f"SO {SO*1e3:.0f} meV, b {b} eV, d {d} eV")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
for name, e in (("biaxial +1 GPa", e_bi), ("[110] -1 GPa", e_un)):
    print(f"{name}: exx {e[0]*100:.3f}, ezz {e[1]*100:.3f}, "
          f"exy {e[2]*100:.3f} %")
lift_bi = 3 * abs(b) * (e_bi[0] - e_bi[1])
drop_un = 3 * abs(b) * (e_un[1] - e_un[0])
shear = np.sqrt(3) * d * e_un[2]
print(f"tension lifts Z over X,Y by {lift_bi*1e3:.1f} meV")
print(f"compression puts Z below X,Y by {drop_un*1e3:.1f} meV")
print(f"shear splitting of X+Y, X-Y: {2*shear*1e3:.1f} meV")

# ---- level splittings at the zone centre ----
split, form = {}, {}
for F in fields:
    off = airy_energy(L, F / 10) - airy_energy(M, F / 10)
    print(f"F={F} MV/cm: confinement offset of Z {off*1e3:.1f} meV")
    for c, v in cases.items():
        s, zp, fo = zone_centre(v, F / 10)
        assert abs(s - level_model(v, F / 10)) < 0.0015
        split[c, F], form[c, F] = s, fo
        print(f"  {c}: splitting {s*1e3:.1f} meV, Z part {zp:.2f}")
lo, hi = fields[0], fields[-1]
assert split["bi1", hi] < 0.5 * split["bi1", lo]
assert split["uni1", hi] > split["uni1", lo]

limit = np.hypot(2 * SO / 3, 2 * shear)
assert abs(zone_centre(cases["uni1"], 10.0)[0] - limit) < 0.001
print(f"uniaxial splitting, strong-field limit {limit*1e3:.1f} meV")

# ---- crossing field under tension, by angular momentum sector ----
heavy = np.zeros((6, 1), complex)
heavy[[0, 2], 0] = np.array([1, 1j]) / np.sqrt(2)
light = np.zeros((6, 2), complex)
light[4, 0] = 1
light[[1, 3], 1] = np.array([1, 1j]) / np.sqrt(2)


def signed_splitting(field, strain):
    h = make_well(strain, field)[0](0, 0)
    low = []
    for t in (heavy, light):
        full = np.kron(t, np.eye(NB))
        low.append(np.linalg.eigvalsh(full.conj().T @ h @ full)[0])
    return low[0] - low[1]


for gpa in (0.5, 1.0):
    e = strain_from_stress("biaxial", gpa)
    root = brentq(signed_splitting, 0.01, 0.6, args=(strain_matrix(e),))
    rule = (3 * abs(b) * (e[0] - e[1]) / (AIRY[0] * A ** (1 / 3)
            * (L ** (1 / 3) - M ** (1 / 3)))) ** 1.5
    assert abs(root / rule - 1) < 0.04
    print(f"crossing at {gpa} GPa tension: full {root*10:.2f}, "
          f"formula {rule*10:.2f} MV/cm")

# ---- in-plane inverse mass along [110], spin-orbit switched off ----
inv = {}
for F in fields:
    for c, args in (("bi1", (L, M, lift_bi, M)),
                    ("uni1", (M, L, drop_un + shear, (L + M + N) / 2))):
        ham = make_well(cases[c], F / 10, so=0.0)[0]
        kk = 0.03
        num = (np.linalg.eigvalsh(ham(kk, 0))[0]
               - np.linalg.eigvalsh(ham(0, 0))[0]) / (A * kk**2)
        assert abs(num - perturbed_inverse_mass(*args, F / 10)) < 0.1
        inv[c, F] = num
    print(f"m0/m [110], no SO, F={F}: bi1 {inv['bi1', F]:.2f}, "
          f"uni1 {inv['uni1', F]:.2f}")
assert inv["bi1", hi] < 0.5 * inv["bi1", lo]
assert inv["uni1", hi] > 0.75 * inv["uni1", lo]

# ---- basis convergence away from the zone centre ----
small = np.linalg.eigvalsh(make_well(zero, 0.1)[0](1.5, 0.5))[:4]
large = np.linalg.eigvalsh(make_well(zero, 0.1, nb=28)[0](1.5, 0.5))[:4]
basis_error = abs(small - large).max()
assert basis_error < 0.004
print(f"basis error at k=1.6/nm: {basis_error*1e3:.2f} meV")

# ---- mobility ratios ----
spec, edge = {}, 0.0
for F in fields:
    for c, v in cases.items():
        ham = make_well(v, F / 10)[0]
        lev = np.array([[np.linalg.eigvalsh(ham(p, q))[:20] for q in kgrid]
                        for p in kgrid])
        dos, vel, tail = spectrum(np.moveaxis(lev, 2, 0))
        spec[c, F] = dos, vel
        edge = max(edge, tail)
assert edge < 0.03


def gain(c, F, p=0.02, opt=OPT):
    return (mobility(*spec[c, F], p, opt)
            / mobility(*spec["none", F], p, opt))


print(f"300 K, p=2e12/cm2, phonon {HW*1e3:.0f} meV, strength {OPT:.0f}")
print("mobility ratio to unstrained, along [110]:")
for F in fields:
    print(f"  F={F}: " + ", ".join(
        f"{c} {gain(c, F):.2f}" for c in ("bi1", "bi2", "uni1")))
assert gain("bi1", hi) < gain("bi1", lo)
assert gain("uni1", hi) > max(1.0, gain("bi1", hi))
assert (gain("uni1", hi) / gain("uni1", lo)
        > gain("bi1", hi) / gain("bi1", lo))

# ---- size of neglected effects ----
print("same ratios, elastic scattering only:")
for F in (lo, hi):
    print(f"  F={F}: " + ", ".join(
        f"{c} {gain(c, F, opt=0.0):.2f}" for c in ("bi1", "bi2", "uni1")))
print("ratios at F=1.0, p=1e13/cm2: " + ", ".join(
    f"{c} {gain(c, hi, p=0.1):.2f}" for c in ("bi1", "bi2", "uni1")))
for F in (lo, hi):
    print(f"zone-centre state width over unstrained, F={F}: " + ", ".join(
        f"{c} {form['none', F]/form[c, F]:.2f}" for c in ("bi1", "uni1")))
m_ox, barrier = 0.4, 4.5                             # rough oxide values
kappa = np.sqrt(m_ox * barrier / A)
leak = (L - M) * m_ox * 0.1 / kappa
print(f"oxide: mass {m_ox} m0, barrier {barrier} eV (rough)")
print(f"penetration cuts Z offset at 1 MV/cm by {leak*1e3:.1f} meV")
drop = sc.e * 2e16 / (11.7 * sc.epsilon_0) / 1e8     # MV/cm
print(f"field drop across hole layer {drop:.2f} MV/cm")
print(f"oxide field at F=1.0: {(hi + 2*drop/3)*11.7/3.9:.1f} MV/cm")
print(f"largest occupation near k cutoff {edge*100:.2f} %")
print("all tests passed")
```

It prints:

```
masses along z: X,Y 0.277, Z 0.177 m0
L, M, N = 5.641, 3.607, 8.676
SO 44 meV, b -2.1 eV, d -4.9 eV
C11, C12, C44 = 166, 64, 80 GPa
biaxial +1 GPa: exx 0.554, ezz -0.427, exy 0.000 %
[110] -1 GPa: exx -0.277, ezz 0.213, exy -0.312 %
tension lifts Z over X,Y by 61.8 meV
compression puts Z below X,Y by 30.9 meV
shear splitting of X+Y, X-Y: 53.0 meV
F=0.15 MV/cm: confinement offset of Z 11.8 meV
  none: splitting 7.3 meV, Z part 0.00
  bi1: splitting 41.3 meV, Z part 0.92
  bi2: splitting 100.4 meV, Z part 0.98
  uni1: splitting 50.2 meV, Z part 0.02
F=0.5 MV/cm: confinement offset of Z 26.3 meV
  none: splitting 13.8 meV, Z part 0.00
  bi1: splitting 28.1 meV, Z part 0.89
  bi2: splitting 86.2 meV, Z part 0.97
  uni1: splitting 53.5 meV, Z part 0.02
F=1.0 MV/cm: confinement offset of Z 41.8 meV
  none: splitting 18.3 meV, Z part 0.00
  bi1: splitting 14.8 meV, Z part 0.82
  bi2: splitting 71.3 meV, Z part 0.96
  uni1: splitting 55.5 meV, Z part 0.01
uniaxial splitting, strong-field limit 60.6 meV
crossing at 0.5 GPa tension: full 0.63, formula 0.64 MV/cm
crossing at 1.0 GPa tension: full 1.78, formula 1.80 MV/cm
m0/m [110], no SO, F=0.15: bi1 1.00, uni1 6.88
m0/m [110], no SO, F=0.5: bi1 -0.34, uni1 6.35
m0/m [110], no SO, F=1.0: bi1 -1.61, uni1 6.10
basis error at k=1.6/nm: 0.72 meV
300 K, p=2e12/cm2, phonon 60 meV, strength 3
mobility ratio to unstrained, along [110]:
  F=0.15: bi1 1.45, bi2 3.81, uni1 5.51
  F=0.5: bi1 1.03, bi2 2.26, uni1 5.35
  F=1.0: bi1 0.82, bi2 1.57, uni1 5.15
same ratios, elastic scattering only:
  F=0.15: bi1 1.86, bi2 4.63, uni1 7.04
  F=1.0: bi1 0.81, bi2 1.82, uni1 5.83
ratios at F=1.0, p=1e13/cm2: bi1 0.84, bi2 1.54, uni1 4.32
zone-centre state width over unstrained, F=0.15: bi1 1.15, uni1 1.00
zone-centre state width over unstrained, F=1.0: bi1 1.14, uni1 1.00
oxide: mass 0.4 m0, barrier 4.5 eV (rough)
penetration cuts Z offset at 1 MV/cm by 11.8 meV
field drop across hole layer 0.31 MV/cm
oxide field at F=1.0: 3.6 MV/cm
largest occupation near k cutoff 0.13 %
all tests passed
```
